# Transient localisation with fluctuating transfer integrals: comments in the margin

**The result under comment.** A carrier moves along a molecular chain whose transfer integrals are modulated by slow vibrations of angular frequency $\omega_0$. Its mobility is

$$\mu=\frac{e}{k_BT}\,\frac{L^2}{2\tau},\qquad L^2=2\sum_{n,m}p_n\frac{|v_{nm}|^2}{\tau^{-2}+\omega_{nm}^2},\qquad \tau=\frac1{\omega_0}.$$

Here $e>0$ is the elementary charge, $n$ and $m$ label the carrier's eigenstates in one frozen lattice configuration, $\omega_{nm}=(E_n-E_m)/\hbar$, and $p_n=e^{-E_n/k_BT}/Z$ with $Z=\sum_n e^{-E_n/k_BT}$. With several configurations, $L^2$ is averaged over them.

**Premises.**

1. One carrier occupies an open chain of sites at $x=ja$, with $H=-\sum_j J_j\left(|j\rangle\langle j+1|+|j+1\rangle\langle j|\right)$ and all $J_j\neq0$.
2. Each bond has its own harmonic coordinate $q_j$ with mass $M$ and frequency $\omega_0$, and $J_j=J_0+\alpha q_j$. The coordinates are classical, independent, and distributed as in the lattice without a carrier.
3. For times short against $\tau$ the $q_j$ stand still, and the carrier is in thermal equilibrium in the frozen $H$.
4. Lattice motion multiplies the frozen velocity correlator by $e^{-|t|/\tau}$. The choice $\tau=1/\omega_0$ is part of the model.
5. Carriers are dilute and independent, and the response to the field is linear.

## Comment 1. "The slow modes give frozen transfer disorder"

The Boltzmann weight of one bond coordinate is $e^{-M\omega_0^2q^2/2k_BT}$. It is a Gaussian with $\langle q\rangle=0$ and $\langle q^2\rangle=k_BT/(M\omega_0^2)$. Since $\delta J=\alpha q$,

$$\langle\delta J^2\rangle=\frac{\alpha^2k_BT}{M\omega_0^2}.$$

The classical premise can be checked. A quantum oscillator in equilibrium has $\langle q^2\rangle=(\hbar/2M\omega_0)\coth(\hbar\omega_0/2k_BT)$, so the quantum variance divided by the classical one is $y\coth y$ with $y=\hbar\omega_0/2k_BT$. This ratio tends to 1 as $y\to0$.

The prefactor depends on what $q$ means. Suppose instead that each molecule has an independent displacement $u_j$, with the same $M$ and $\omega_0$, and that $q_j=u_{j+1}-u_j$. Then the two variances add, and $\langle\delta J^2\rangle$ doubles. Neighbouring bonds also share a molecule, which gives $\langle\delta J_j\,\delta J_{j+1}\rangle=-\alpha^2k_BT/(M\omega_0^2)$. The bond convention of premise 2 has neither feature.

## Comment 2. "The velocity matrix elements"

The velocity operator is $v=(i/\hbar)[H,x]$. Between neighbouring sites,

$$\langle j|v|j+1\rangle=\frac{i}{\hbar}\left(-J_j\right)\left[(j+1)a-ja\right]=-\frac{ia}{\hbar}J_j .$$

The disorder therefore enters the velocity as well as the energies. Between eigenstates of $H$ the same commutator gives

$$v_{nm}=i\,\omega_{nm}\,x_{nm}.$$

Hence $v_{nn}=0$. An open chain with nonzero nearest-neighbour couplings has no degenerate levels, so every nonzero $v_{nm}$ belongs to a nonzero $\omega_{nm}$.

## Comment 3. "From velocity correlation to spreading"

Let $\Delta X^2(t)=\langle[x(t)-x(0)]^2\rangle$. Write $x(t)-x(0)=\int_0^t v(s)\,ds$ and differentiate once:

$$\frac{d}{dt}\Delta X^2=2\,\mathrm{Re}\int_0^t\langle v(t)v(s)\rangle\,ds=2\,\mathrm{Re}\int_0^t\langle v(u)v(0)\rangle\,du .$$

The last step uses stationarity, which holds because the thermal density matrix commutes with the frozen $H$. A second derivative gives

$$\frac{d^2}{dt^2}\Delta X^2=C(t),\qquad C(t)=2\,\mathrm{Re}\langle v(t)v(0)\rangle .$$

Inserting eigenstates for the frozen lattice yields

$$C_0(t)=2\sum_{n,m}p_n|v_{nm}|^2\cos\omega_{nm}t .$$

Two integrations from $\Delta X_0^2(0)=0$ and zero initial slope give

$$\Delta X_0^2(t)=2\sum_{n,m}p_n|v_{nm}|^2\,\frac{1-\cos\omega_{nm}t}{\omega_{nm}^2}.$$

This is a bounded function for a finite frozen chain: the carrier spreads, and no diffusion follows.

## Comment 4. "Damping the correlator restores diffusion"

For the moving lattice, premise 4 replaces $C_0$ by $C(t)=C_0(t)e^{-|t|/\tau}$, and $\Delta X^2$ is now defined by $d^2\Delta X^2/dt^2=C$. Its slope at long times is $\int_0^\infty C\,dt$. In one dimension $\Delta X^2\to2Dt$ up to a constant, so

$$D=\frac12\int_0^\infty C(t)\,dt .$$

The elementary integral

$$\int_0^\infty e^{-t/\tau}\cos(\omega t)\,dt=\frac{\tau^{-1}}{\tau^{-2}+\omega^2}$$

then gives

$$D=\frac1\tau\sum_{n,m}p_n\frac{|v_{nm}|^2}{\tau^{-2}+\omega_{nm}^2}=\frac{L^2}{2\tau}.$$

The factor 2 in the definition of $L^2$ and the 2 in the denominator of $D$ belong together.

## Comment 5. "Why $L$ is called a length of transient localisation"

Average the frozen spread over an exponential distribution of times with mean $\tau$. For each pair of states,

$$\frac1\tau\int_0^\infty e^{-t/\tau}\,\frac{1-\cos\omega t}{\omega^2}\,dt=\frac{1}{\tau^{-2}+\omega^2}.$$

Therefore

$$L^2=\frac1\tau\int_0^\infty e^{-t/\tau}\,\Delta X_0^2(t)\,dt .$$

$L^2$ is the squared distance which the carrier covers in the frozen landscape, averaged over such lifetimes. With $v_{nm}=i\omega_{nm}x_{nm}$ it also reads

$$L^2=2\sum_{n\ne m}p_n|x_{nm}|^2\,\frac{\omega_{nm}^2}{\tau^{-2}+\omega_{nm}^2}\;\le\;2\sum_n p_n\left(\langle x^2\rangle_n-\langle x\rangle_n^2\right).$$

The bound follows because the fraction is below 1 and $\sum_{m\ne n}|x_{nm}|^2$ is the position variance in state $n$. As $\tau\to\infty$ the bound is reached.

The dependence on lattice speed follows too. With $\gamma=1/\tau$, one pair contributes $p_n|x_{nm}|^2\,\gamma\omega_{nm}^2/(\gamma^2+\omega_{nm}^2)$ to $D$, and

$$\frac{d}{d\gamma}\,\frac{\gamma\omega^2}{\gamma^2+\omega^2}=\frac{\omega^2(\omega^2-\gamma^2)}{(\gamma^2+\omega^2)^2}.$$

At fixed disorder and temperature, a faster loss of memory raises the contribution of every pair with $|\omega_{nm}|>\gamma$.

## Comment 6. "The mobility, at zero and at finite frequency"

For independent carriers the Kubo formula gives the real part of the mobility at $\omega>0$ as

$$\mu(\omega)=\frac{\pi e}{\hbar\omega}\sum_{n,m}(p_n-p_m)|v_{nm}|^2\,\delta(\omega-\omega_{mn}).$$

Boltzmann weights obey $p_n-p_m=(p_n+p_m)\tanh(\hbar\omega_{mn}/2k_BT)$. The cosine transform of the correlator, after exchanging the labels in one term, is

$$\int_0^\infty C(t)\cos\omega t\,dt=\pi\sum_{n,m}(p_n+p_m)|v_{nm}|^2\,\delta(\omega-\omega_{mn}).$$

Together they give

$$\mu(\omega)=\frac{e}{\hbar\omega}\tanh\!\left(\frac{\hbar\omega}{2k_BT}\right)\int_0^\infty C(t)\cos\omega t\,dt .$$

This relation between response and fluctuation is applied to the damped correlator. As $\omega\to0$ the prefactor tends to $e/2k_BT$, so $\mu(0)=eD/k_BT$, the Einstein relation. With Comment 4,

$$\mu=\frac{e}{k_BT}\,\frac{L^2}{2\tau}.$$

## Comment 7. "The Drude peak is displaced": under which condition?

With $\gamma=1/\tau$, the transform of the damped correlator is

$$K(\omega)=\sum_{n,m}p_n|v_{nm}|^2\left[\frac{\gamma}{\gamma^2+(\omega-\omega_{nm})^2}+\frac{\gamma}{\gamma^2+(\omega+\omega_{nm})^2}\right].$$

The second derivative of the bracket at $\omega=0$ is

$$\frac{4\gamma\,(3\omega_{nm}^2-\gamma^2)}{(\gamma^2+\omega_{nm}^2)^3}.$$

A pair with $|\omega_{nm}|>\gamma/\sqrt3$ thus makes $K$ rise away from zero frequency. The thermal prefactor works against the rise, since $\tanh(y)/y=1-y^2/3+\dots$ with $y=\hbar\omega/2k_BT$. Collecting the terms in $\omega^2$, the mobility rises from $\omega=0$ if

$$\frac{K''(0)}{K(0)}>\frac{1}{6}\left(\frac{\hbar}{k_BT}\right)^2 .$$

For a finite chain $\mu(\omega)$ is continuous and vanishes as $\omega\to\infty$. If it exceeds $\mu(0)$ at any frequency, its largest value therefore lies at a nonzero frequency. That is the displaced peak.

An ordered ring shows the contrast. There $v$ is diagonal in the Bloch states, every contributing $\omega_{nm}$ is zero, and $K(\omega)=2\langle v^2\rangle\gamma/(\gamma^2+\omega^2)$ has its maximum at $\omega=0$. The static mobility is $\mu_{\rm ord}=e\tau\langle v^2\rangle/k_BT$. For a long ring with $E=-2J_0\cos ka$ and $z=2J_0/k_BT$, the thermal average over $k$ is

$$\langle v^2\rangle=\left(\frac{2J_0a}{\hbar}\right)^2\frac{I_1(z)}{z\,I_0(z)},$$

where $I_0$ and $I_1$ are modified Bessel functions.

## Comment 8. "Evaluating the double sum"

The sum can be found without eigenvectors. Measure energies in $J_0$, lengths in $a$ and times in $\hbar/J_0$. Then $H$ becomes a matrix $h$, the velocity is $w=i[h,x/a]$, and the damping rate is $g=\hbar/(J_0\tau)$. Let $\rho=e^{-hJ_0/k_BT}/Z$ and

$$Y=\int_0^{s_c}e^{-(g-i\Omega)s}\,e^{ihs}we^{-ihs}\,ds,\qquad \Omega=\frac{\hbar\omega}{J_0}.$$

By cyclic permutation under the trace, $\mathrm{Re}\,\mathrm{Tr}[\rho\,w(s)w]=\mathrm{Tr}[w(s)\,(\rho w+w\rho)/2]$, which is real. For $s_c\to\infty$ the scaled transform is therefore

$$\kappa(\Omega)=\mathrm{Re}\,\mathrm{Tr}\left[Y(\rho w+w\rho)\right],\qquad L^2=\frac{a^2\kappa(0)}{g},$$

$$\mu(\omega)=\frac{ea^2J_0}{2\hbar k_BT}\,\frac{\tanh y}{y}\,\kappa(\Omega).$$

$Y$ itself comes from one matrix exponential. In

$$\exp\left[s_c\begin{pmatrix}ih-g+i\Omega&w\\0&ih\end{pmatrix}\right]$$

the upper right block $G$ obeys $dG/ds_c=(ih-g+i\Omega)G+we^{ihs_c}$ with $G=0$ at $s_c=0$. Its solution is $G=Ye^{ihs_c}$, so $Y=Ge^{-ihs_c}$.

Three sites with equal couplings test the procedure. The levels are $-\sqrt2,\,0,\,\sqrt2$. Each outer level is joined to the middle one by $|x_{nm}|^2=a^2/2$, hence by $|w_{nm}|^2=1$, and the outer levels are not joined to each other. The ordered pairs carry the total weight $p_-+2p_0+p_+=1+1/Z$, so

$$L^2=\frac{2a^2\,(1+1/Z)}{2+g^2},\qquad Z=1+2\cosh\!\left(\frac{\sqrt2J_0}{k_BT}\right).$$

## Comment 9. "A number for a molecular semiconductor"

Take a model molecular semiconductor chain at 300 K. Its parameters are assumed: $J_0=$ 100 meV, $\alpha=$ 500 meV/Å, $M=$ 500 amu, $\hbar\omega_0=$ 5 meV, $a=$ 0.7 nm, and a length of 40 sites. The results belong to this model chain.

**Disorder.** Comment 1 gives $\langle q^2\rangle^{1/2}=$ 0.0930 Å and $\langle\delta J^2\rangle^{1/2}=$ 46.5 meV. The quantum variance is 1.003 times the classical one, a difference below one percent.

**One configuration.** A reproducible sample of the Gaussian is $\delta J_j=\langle\delta J^2\rangle^{1/2}z_j$ with

$$z_j=\sqrt{-2\ln r_j}\,\cos\!\left(2\pi\sqrt3\,j^3\right),\qquad r_j=\sqrt2\,j^3-\lfloor\sqrt2\,j^3\rfloor,\qquad j=1,2,\dots$$

This is the Box–Muller map, with fractional parts in the place of random numbers. The root mean square of the $z_j$ in this chain is 1.10.

**Length and mobility.** The memory time is $\tau=1/\omega_0=$ 132 fs, so $g=$ 0.0500. The time integral is cut at the assumed value $s_c=$ 20$/g$, where the damping factor has fallen to 2.06 × 10⁻⁹. The result is

- $L=$ 1.46 nm, or 2.09 lattice spacings, which is shorter than the chain;
- $D=L^2/2\tau=$ 0.0813 cm²/s;
- $\mu=eD/k_BT=$ 3.15 cm²/(V s).

The ordered ring with the same $J_0$, $a$, $T$ and $\tau$ would have $\mu_{\rm ord}=$ 278 cm²/(V s), which is larger.

**Spectrum.** The same configuration gives:

| $\hbar\omega$ (meV) | $\mu(\omega)$ (cm²/(V s)) |
|---|---|
| 0 | 3.15 |
| 10 | 5.07 |
| 20 | 3.60 |
| 40 | 6.40 |
| 80 | 13.6 |

The largest entry at nonzero frequency exceeds the static value. By Comment 7, the absorption maximum of this chain lies at a finite frequency.